# Electron-number error from smearing at fixed potential

## Problem

A supercell calculation holds the electron chemical potential $\mu$ fixed and lets the electron number $N$ follow. The bands are rigid: their energies, measured from the same zero as $\mu$, do not change with the filling. The occupations are smeared over a width $\sigma$ to speed up convergence with the k mesh.

(a) Estimate the number error of Fermi smearing from the slope of the density of states at $\mu$.

(b) Show that first-order Methfessel-Paxton (MP) smearing has no error term in $\sigma^2$, and find the term that remains.

(c) Evaluate both for conduction electrons in a 512-atom silicon supercell with a uniform compensating background, $\mu=0.08$ eV above the band edge and $\sigma=0.01$ eV. Decide what limits the estimate.

The error is defined relative to sharp filling of the same bands at the same $\mu$, with a converged k mesh. If $\sigma$ were the physical $k_BT$, the Fermi result would be the thermal change of $N$, not an error.

## Solution

### An average over the sharp number

Let $g(E)$ be the density of states of the cell, spin included. The sharp and smeared numbers are

$$N_0(\mu)=\int_{-\infty}^{\mu}g(E)\,dE,\qquad N_\sigma(\mu)=\int g(E)\,f\!\left(\frac{E-\mu}{\sigma}\right)dE .$$

The occupation $f(x)$ goes from 1 at $x\to-\infty$ to 0 at $x\to+\infty$. Define $D(x)=-df/dx$, a broadened delta function of unit area. Since $g=dN_0/dE$, integrate by parts. The boundary term vanishes, because $N_0=0$ below the band and $f$ decays faster than $N_0$ grows above it. With $E=\mu+\sigma x$,

$$N_\sigma(\mu)=\int_{-\infty}^{\infty}D(x)\,N_0(\mu+\sigma x)\,dx .$$

If $g$ is smooth over several $\sigma$ around $\mu$, expand $N_0$ in powers of $\sigma x$. Both smearings have even $D$, so odd powers drop out. With $m_k=\int x^kD\,dx$, $m_0=1$, $N_0''=g'$ and $N_0''''=g'''$,

$$N_\sigma-N_0=\frac{m_2}{2}\sigma^2g'(\mu)+\frac{m_4}{24}\sigma^4g'''(\mu)+\dots$$

The constant part of $g$ contributes nothing: electrons moved above $\mu$ balance the holes left below. When $m_2>0$, as for Fermi smearing, a positive slope makes $N$ too large, because there are more states just above $\mu$ than just below. The series knows only derivatives at $\mu$ and therefore misses the effect of a distant band edge.

### (a) Fermi smearing

Here $f=1/(e^x+1)$ and $D=e^{-x}/(1+e^{-x})^2$. For $x>0$ this expands as $\sum_{j\ge1}(-1)^{j+1}j\,e^{-jx}$. Using $\int_0^\infty x^ke^{-jx}dx=k!/j^{k+1}$ and doubling for negative $x$,

$$m_k=2\,k!\sum_{j\ge1}\frac{(-1)^{j+1}}{j^k}=2\,k!\,(1-2^{1-k})\,\zeta(k).$$

The last step takes the full sum $\zeta(k)=\sum_j j^{-k}$ and subtracts twice its even terms, which add up to $2^{-k}\zeta(k)$. With $\zeta(2)=\pi^2/6$ and $\zeta(4)=\pi^4/90$,

$$m_2=4\cdot\frac12\cdot\frac{\pi^2}{6}=\frac{\pi^2}{3},\qquad m_4=48\cdot\frac78\cdot\frac{\pi^4}{90}=\frac{7\pi^4}{15}.$$

Hence

$$N_\sigma-N_0=\frac{\pi^2}{6}\sigma^2g'(\mu)+\frac{7\pi^4}{360}\sigma^4g'''(\mu)+\dots$$

The first term is the requested estimate. Sharp filling would give the same extra number at a potential higher by

$$\delta\mu\approx\frac{N_\sigma-N_0}{g}\approx\frac{\pi^2}{6}\sigma^2\frac{g'}{g}.$$

### (b) First-order Methfessel-Paxton smearing

Start from a Gaussian and add one Hermite term with $H_2=4x^2-2$:

$$D(x)=\frac{e^{-x^2}}{\sqrt\pi}\,[1+aH_2(x)].$$

Write $\langle\cdot\rangle$ for an average over $e^{-x^2}/\sqrt\pi$. Integration by parts gives $\langle x^{2n}\rangle=\frac{2n-1}{2}\langle x^{2n-2}\rangle$, so $\langle x^2\rangle=\frac12$, $\langle x^4\rangle=\frac34$ and $\langle x^6\rangle=\frac{15}{8}$. Then $\langle H_2\rangle=2-2=0$, and the area stays 1 for any $a$. The second moment is

$$m_2=\langle x^2\rangle+a\,(4\langle x^4\rangle-2\langle x^2\rangle)=\tfrac12+2a .$$

The MP coefficient is $a=-\frac14$, which makes $m_2=0$. The quadratic error is gone, whatever the slope $g'$. With this $a$ the bracket equals $\frac32-x^2$, and

$$m_4=\tfrac32\cdot\tfrac34-\tfrac{15}{8}=-\tfrac34,\qquad N_\sigma-N_0=-\frac{1}{32}\sigma^4g'''(\mu)+\dots$$

The occupation is $f(x)=\int_x^\infty D\,dt$. Since $\int_x^\infty t^2e^{-t^2}dt=\frac12xe^{-x^2}+\frac12\int_x^\infty e^{-t^2}dt$,

$$f(x)=\tfrac12\,\mathrm{erfc}(x)-\frac{x\,e^{-x^2}}{2\sqrt\pi}.$$

The gain has a price. $D$ is negative for $|x|>\sqrt{3/2}$, and $f$ dips to $-0.0355$ at $x=1.22$. A single level therefore loses occupation over part of the range as $\mu$ rises, and in a sparse spectrum $N(\mu)$ need not be monotonic. A solver that searches for $\mu$ at given $N$ may then find several roots.

### (c) The silicon cell

Take six ellipsoidal valleys with rough typical masses $m_l=0.92\,m_0$ and $m_t=0.19\,m_0$. A valley filled to $\mu$ occupies a k-space volume $\frac{4\pi}{3}(2m_d\mu/\hbar^2)^{3/2}$, with $m_d=(m_lm_t^2)^{1/3}=0.321\,m_0$. Multiplying by 6 valleys, 2 spins and $V/(2\pi)^3$ gives

$$N_0=\frac{2V}{\pi^2}\left(\frac{2m_d\mu}{\hbar^2}\right)^{3/2}.$$

For $V=10.25$ nm³ this is $N_0=1.151$ electrons. Because $N_0\propto\mu^{3/2}$,

$$g=\frac{3N_0}{2\mu}=21.6\ \mathrm{eV^{-1}},\quad g'=\frac{g}{2\mu}=134.9\ \mathrm{eV^{-2}},\quad g'''=\frac{3g}{8\mu^3}=1.58\times10^4\ \mathrm{eV^{-4}}.$$

The leading errors are

$$\text{Fermi: }1.645\times10^{-4}\times134.9=0.0222,\qquad \text{MP: }-\frac{10^{-8}\times1.58\times10^4}{32}=-4.9\times10^{-6}$$

electrons. Direct integration over the same bands gives the following errors, in electrons per cell, with the same $\sigma$ in both schemes:

| $\sigma$ (eV) | Fermi, direct | Fermi, slope term | MP, direct | MP, quartic term |
|---|---|---|---|---|
| 0.005 | 0.00557 | 0.00555 | $-3.11\times10^{-7}$ | $-3.09\times10^{-7}$ |
| 0.010 | 0.0226 | 0.0222 | $-5.06\times10^{-6}$ | $-4.94\times10^{-6}$ |
| 0.020 | 0.0944 | 0.0888 | $-8.76\times10^{-5}$ | $-7.91\times10^{-5}$ |

At 0.02 eV the slope term falls short by 0.0056 electrons, of which the Fermi quartic term supplies 0.0048.

At 0.01 eV the Fermi error is 2.0 % of $N_0$ and corresponds to $\delta\mu\approx1.0$ meV. Small as a potential, it may still matter for charge. Solving the slope estimate for the width that keeps the error at 0.01 electrons gives $\sigma=\sqrt{6\times0.01/(\pi^2\times134.9)}=0.0067$ eV.

**Matched widths.** Equal $\sigma$ does not mean equal broadening. A fairer comparison gives the MP parent Gaussian, of variance $\sigma_{MP}^2/2$, the Fermi variance $\pi^2\sigma_F^2/3$. Then $\sigma_{MP}=\pi\sqrt{2/3}\,\sigma_F=0.0257$ eV. The MP error becomes $-2.6\times10^{-4}$ electrons, still 87 times smaller than the Fermi error. Its quartic term alone gives $-2.1\times10^{-4}$, so the higher terms are no longer negligible at this width. This matching is a convention and does not equalize convergence with the k mesh. In the silicon model, the root-mean-square mesh error over meshes of 8 to 16 points per axis is nearly twice as large for MP at 0.0257 eV as for Fermi smearing, though the ratio on a single mesh can differ: with 10 points it is about 2.4. Equal root-mean-square mesh error needs $\sigma_{MP}\approx0.030$ to $0.035$ eV, where the MP smearing error is about 40 to 20 times smaller than the Fermi error.

**The k mesh.** Explicit sums over the ellipsoidal valleys, on Γ-centred meshes of the supercell, differ from the sharp continuum number by these amounts (electrons, matched widths):

| Points per axis | Sharp | Fermi | MP |
|---|---|---|---|
| 10 | $-0.131$ | 0.0141 | $-0.0207$ |
| 20 | 0.0231 | 0.0235 | 0.0012 |
| 40 | 0.0035 | 0.0226 | $-0.0003$ |

Refining the mesh does not remove the Fermi error; it exposes it. With 10 points the Fermi total looks better than the MP total because a negative mesh error cancels part of the positive smearing error. With 20 and 40 points the MP total is the closer one. The valleys are placed at 0.85 of the distance from Γ to X. On coarser meshes the mesh error dominates both schemes: the totals are off by about 1.8 electrons with 2 points per axis and by about $-0.35$ (Fermi) and $-0.45$ (MP) with 4 points.

### Where smoothness fails

Consider a two-dimensional parabolic band, with constant density of states $h$ above an edge at $E=0$. For Fermi smearing the integral is elementary:

$$N_\sigma=\int_0^\infty\frac{h\,dE}{e^{(E-\mu)/\sigma}+1}=h\sigma\ln(1+e^{\mu/\sigma}).$$

For $\mu>0$, subtracting $N_0=h\mu$ leaves $h\sigma\ln(1+e^{-\mu/\sigma})$. Far above the edge this is exponentially small, in agreement with $g'=0$. With $\mu$ at the edge it is $h\sigma\ln2=0.693\,h\sigma$, linear in the width.

MP smearing does not cure this. With $\mu$ at the edge, integration by parts gives

$$\int_0^\infty f\,dx=\int_0^\infty xD\,dx=\frac{1}{\sqrt\pi}\left(\frac32\cdot\frac12-\frac12\right)=\frac{1}{4\sqrt\pi}=0.141 .$$

The error $0.141\,h\sigma$ is smaller but also linear. In layers and slabs, where subband edges produce such steps, the distance from $\mu$ to the nearest step must be compared with $\sigma$ before the slope estimate is used.

### When the bands respond

Suppose the added density $\delta n$ shifts all bands by $U'\delta n$, and let $\Delta$ be the rigid-band error and $g_V=g/V$, both per volume. Raising the bands acts like lowering $\mu$, so to first order

$$\delta n=\Delta-g_VU'\,\delta n\quad\Rightarrow\quad\delta n=\frac{\Delta}{1+g_VU'} .$$

An electrode slab whose bands rise as it charges has $U'>0$, which reduces the error. In the silicon cell, uniform added charge and its uniform background produce no average electrostatic shift, but exchange lowers the bands.

For one spherical valley and a host dielectric constant $\varepsilon_r=11.7$, let $A=e^2/(4\pi\varepsilon_0\varepsilon_r)$. The exchange energy at the Fermi surface is $-\int\frac{d^3k}{(2\pi)^3}\frac{4\pi A}{|\mathbf k-\mathbf k_F|^2}$ over the filled sphere. In polar coordinates centred on the surface point, the radial length is $2k_F\cos\theta$, so the integral of $1/|\mathbf k-\mathbf k_F|^2$ is $2\pi k_F$, and

$$U=-\frac{A k_F}{\pi}=-0.032\ \mathrm{eV},\qquad k_F=\left(\frac{\pi^2n}{2}\right)^{1/3}.$$

Here $n=N_0/V$ is the total density, one sixth of it in each valley. Since $U\propto n^{1/3}$, $U'=U/3n$ and $g_VU'=U/2\mu=-0.20$. If every state shifted by this amount, the error would grow by a factor $1/0.80=1.25$, to 0.028 electrons. This rigid shift illustrates the feedback; it is not a prediction for silicon. The actual exchange shift depends on $k$ and lowers the density of states at $\mu$, which works against the growth. Screening by the carriers themselves weakens the exchange, but it also adds a correlation shift that lowers the bands further. The estimate therefore does not settle even the sign of the net change.

### Beside real silicon

The density, $1.1\times10^{20}$ cm⁻³, lies in the regime of heavily n-doped contacts. Nonparabolicity of a rough 0.5 eV⁻¹ raises the Fermi error from 0.023 to 0.029 electrons, about a third above the parabolic slope estimate of 0.022. The same formula with the slope of the nonparabolic band gives 0.029, so the gap lies in $g'$ and not in the formula. Adding the rigid exchange shift would give about 0.037. This simple form of nonparabolicity leaves out that the valleys meet in pairs at the zone boundary, only about 0.12 eV above the edge, where the two bands couple. A crossing without coupling would change nothing. The coupling is partly what the 0.5 eV⁻¹ already describes, but its full form can raise the error further. The parabolic value of $g'$ therefore sets the size of the error, not its precise value; the estimate is limited by how well $g'$ of the actual bands is known. At 300 K, physical occupation of the parabolic bands at the same $\mu$ would change $N$ by 14 %, far more than the numerical smearing does. With the nonparabolicity above the change is 17 %, and the band coupling near the zone boundary, which the thermal tail reaches, can add to it.

A doped contact also breaks the assumption of a uniform background. For randomly placed donors at the carrier density, each giving an electron the potential energy $W=-Ae^{-r/\lambda}/r$, independent contributions add in variance:

$$\langle W^2\rangle=n\int_0^\infty\frac{A^2e^{-2r/\lambda}}{r^2}\,4\pi r^2dr=2\pi nA^2\lambda .$$

Linear screening, with induced density $-g_VW$, gives $\lambda=(4\pi Ag_V)^{-1/2}=0.55$ nm. The rms potential at a point is then 0.077 eV, about as large as $\mu$, so linear screening is only a rough guide. The local response used here also requires a potential that varies slowly over $1/(2k_F)\approx0.6$ nm. At shorter distances it overstates the screening, so within linear screening the value is on the low side. This number is not the broadening of the band. The potential varies over about 0.55 nm, much less than the electron wavelength $2\pi/k_F\approx7.6$ nm, and the electrons average out much of it. How far disorder changes $g'$ must therefore be found from the disordered density of states itself. Its slope then replaces $g'$ in the estimate, provided it is smooth on the scale of $\sigma$. The numerical output below lists the main values used here.

## Table of computed values

```
Fermi moments m2, m4: 3.28987, 45.4576
MP moments m0, m2, m4: 1.00000, 0.00000, -0.75000
Silicon lattice constant: 0.543 nm; valleys: 6
Masses long., transv.: 0.92, 0.19 m0; DOS mass 0.3214 m0
Valley position: 0.85 of Gamma-X
Atoms: 512; cell edge 2.172 nm; volume 10.247 nm^3
mu above band edge: 0.08 eV; Fermi width: 0.01 eV
Sharp density: 0.11236 nm^-3 = 1.124e+20 cm^-3
Sharp electron number in cell: 1.15135
Cell DOS g: 21.588 eV^-1
Cell DOS slope g': 134.92 eV^-2
Cell third derivative g''': 1.5811e+04 eV^-4
Number errors in cell (electrons), equal widths:
width eV | Fermi direct | slope law | MP direct | MP law
0.005 | 0.005568 | 0.005549 | -3.106e-07 | -3.088e-07
0.010 | 0.022557 | 0.022194 | -5.058e-06 | -4.941e-06
0.020 | 0.094424 | 0.088776 | -8.761e-05 | -7.906e-05
Fermi error relative to sharp number: 1.959 %
Observed powers of width: Fermi 2.018, MP 4.025
Equivalent potential error, law: 1.028 meV
Equivalent potential error, direct: 1.042 meV
Fermi width for 0.01 electron error: 0.00671 eV
Direct error at that width: 0.01007 electrons
Matched MP width: 0.02565 eV (ratio 2.5651)
MP error at matched width: -2.588e-04 electrons
Fermi/MP error size at matched width: 87.2
k-mesh sums minus sharp continuum number (electrons):
mesh per axis | sharp | Fermi | MP matched
10 | -0.131351 | 0.014136 | -0.020747
20 | 0.023149 | 0.023516 | 0.001164
40 | 0.003461 | 0.022555 | -0.000259
DOS step at mu, error/(step*width): Fermi 0.6931, MP 0.1410
Lowest MP occupation: -0.0355 at x = 1.2247
Nonparabolicity: 0.5 eV^-1
Fermi error with nonparabolic band: 0.029338 electrons
Host dielectric constant: 11.7
Screened exchange shift at mu: -0.0322 eV
Exchange feedback factor, linear: 1.252
Fermi error with exchange feedback: 0.028137 electrons
Repulsive test g dU/dn = 2, error ratio: 0.3354
kT at 300 K: 0.02585 eV; number change 13.90 %
Valley crossing at zone boundary: 0.1248 eV above edge
Carrier screening length: 0.554 nm
Random donor potential, rms: 0.0770 eV
```
